# Adder count of the Dadda multiplier: margin comments

**The statement.** Two unsigned $N$-bit numbers are multiplied, with $N\ge 3$. Their $N^2$ bit products $a_ib_k$ carry the weights $2^{i+k}$. Dadda's rule reduces this array to two rows with

$$n_F=N^2-4N+3\ \text{full adders},\qquad n_H=N-1\ \text{half adders},$$

and leaves a final adder of $2N-2$ bits.

**The conventions.** Column $j=i+k$ holds the bits of weight $2^j$, and its height is the number of these bits. A full adder takes three bits of column $j$ and returns a sum bit to column $j$ and a carry bit to column $j+1$. A half adder does the same with two bits. Both outputs become available in the next stage.

Each stage has a target height $d$. The targets belong to the sequence that starts at 2 and continues with $d\to\lfloor 3d/2\rfloor$. The first stage uses the largest member below $N$, and the later stages go down the sequence to 2. Within a stage the columns are treated from the lowest upwards. Let $e$ be the height of a column plus the carries that arrive from its neighbour, minus $d$. If $e>0$, the column receives $\lfloor e/2\rfloor$ full adders, and one half adder more if $e$ is odd. Otherwise it receives none.

## The problem

A signal-processing multiplier of 16 by 16 bits is reduced by this rule. A synthesis report lists the cell area of each reduction stage in gate equivalents (GE), where 1 GE is the area of a two-input NAND gate of the same library. The readings are made up for this exercise and rounded to the nearest whole GE.

| Stage | Target height | Cell area (GE) |
|---|---|---|
| 1 | 13 | 64 |
| 2 | 9 | 268 |
| 3 | 6 | 334 |
| 4 | 4 | 287 |
| 5 | 3 | 162 |
| 6 | 2 | 175 |

The model assigns one area $a_F$ to every full adder and one area $a_H$ to every half adder. The readings contain these cells and nothing else: the AND gates that form the bit products and the final adder are left out.

Wanted are $a_F$ and $a_H$, their errors, and the area of the reduction network of a 32 by 32 multiplier built from the same two cells.

## Comments on the count

**1. "The excess is halved."** A full adder takes three bits from its column and gives one back, so it lowers the height by 2. A half adder lowers it by 1. Each sends one carry onward. A column with excess $e>0$ therefore ends at height $d$ and sends $\lceil e/2\rceil$ carries to its neighbour. These carries count towards the neighbour's height after the stage, but the neighbour's adders can't use them as inputs during the stage.

**2. "The array after a stage."** The count becomes short once the shape of the array is known. Let $P_D$ denote the array with heights

$$\min(j+1,\;D,\;2N-1-j)\quad\text{for } 0\le j\le 2N-1,$$

and one extra bit in column $2N-D$. This shape has three parts:

- For $j<D$ the height is $j+1$.
- For $D\le j\le 2N-D$ the height is $D$. The extra bit fills the last of these columns.
- For $j=2N-D+m$ with $m\ge1$ the height is $D-1-m$, down to zero.

The claim is that a stage with target $d$ turns $P_D$ into $P_d$.

**3. "The carries, column by column."** Put $g=D-d$. Columns below $d$ have heights of at most $d$ and receive no carry, so they stay as they are. The others follow in order.

- *Rising columns*, $j=d+i$ with $0\le i\le g-1$. The height is $d+i+1$ and $i$ carries arrive. The excess is $2i+1$, which calls for $i$ full adders and one half adder. They send $i+1$ carries, the number assumed for the next column.
- *Level columns*, $D\le j\le 2N-D$. The height is $D$ and $g$ carries arrive. The excess is $2g$, which calls for $g$ full adders. They send $g$ carries again.
- *Falling columns*, $j=2N-D+m$ with $1\le m\le g$. The height is $D-1-m$ and $g-m+1$ carries arrive. The excess is $2(g-m)$, which calls for $g-m$ full adders. They send $g-m$ carries.

At $m=g$ the excess is zero and the chain of carries stops. That column is $2N-d$. Its height is now $d$, one more than the falling edge alone would give, and this is the extra bit of $P_d$. All columns with positive excess end at height $d$, and those above $2N-d$ are untouched. The result is $P_d$, as claimed.

**4. "There are enough bits to feed the adders."** The adders of a column must find their inputs among the bits present when the stage starts. The target sequence secures this. From $D\le\lfloor 3d/2\rfloor$ follows $2D\le 3d$, which is equivalent both to $3g\le D$ and to $2g\le d$.

- A rising column needs $3i+2$ bits and has $d+i+1$. This suffices if $2i+1\le d$, which holds because $2i+1\le 2g-1<d$.
- A level column needs $3g\le D$ bits.
- A falling column needs $3(g-m)\le D-3m$ bits, and $D-3m\le D-1-m$ because $m\ge1$.

**5. "Adders in one stage."** The rising columns contribute one half adder each, hence $D-d$ in all. There are $2N-2D+1$ level columns, so the number of full adders is

$$\sum_{i=0}^{g-1}i+g(2N-2D+1)+\sum_{m=1}^{g}(g-m)=g^2+2g(N-D).$$

With $g=(N-d)-(N-D)$ this is a difference of squares:

$$(N-d)^2-(N-D)^2 .$$

**6. "The first stage is different."** The array of bit products has the heights $\min(j+1,2N-1-j)$. This is $P_N$ without its extra bit, which would sit in column $N$. For $D=N$ that column is the single level column. Its excess is $2g-1$ instead of $2g$, so it takes $g-1$ full adders and one half adder in place of $g$ full adders. The number of carries sent is still $g$ and the final height is still $d$, so all other columns are unaffected.

The column needs $3(g-1)+2=3g-1$ bits and has $N-1$. This suffices because $3g\le N$: the first target is the largest member of the sequence below $N$, so its successor is at least $N$.

The first stage, with target $d_1$, therefore uses

$$(N-d_1)^2-1\ \text{full adders and}\ N-d_1+1\ \text{half adders}.$$

**7. "The sum over the stages."** Both counts telescope. All intermediate targets cancel, and the last target is 2:

$$n_F=(N-2)^2-1=N^2-4N+3,\qquad n_H=(N-2)+1=N-1 .$$

The one missing bit of comment 6 supplies both the $-1$ in $n_F$ and the $+1$ in $n_H$.

**8. "Counting bits gives the full adders."** A full adder turns three bits into two, and a half adder turns two into two. The total number of bits thus falls by one per full adder. It starts at $N^2$. The last array, $P_2$, has one bit in column 0 and two bits in each of the columns $1$ to $2N-2$, together $4N-3$. The difference is $n_F$ again. Half adders leave the total unchanged, so this shortcut can't count them, and the column argument is needed for $n_H$.

**9. "The final adder."** The columns of $P_2$ with two bits are $1$ to $2N-2$, which gives the width $2N-2$. Bit 0 of the product is the single bit of column 0. The carry out of the final adder is bit $2N-1$.

For $N=$ 16 the totals are 195 full adders, 15 half adders and a final adder of 30 bits.

## Comments on the inference

**10. "What each reading contains."** Comments 5 and 6 give the numbers $F_s$ of full adders and $H_s$ of half adders in stage $s$.

| Stage | $F_s$ | $H_s$ |
|---|---|---|
| 1 | 8 | 4 |
| 2 | 40 | 4 |
| 3 | 51 | 3 |
| 4 | 44 | 2 |
| 5 | 25 | 1 |
| 6 | 27 | 1 |

With the reading $A_s$ and its rounding error $\varepsilon_s$, the model states

$$A_s=F_s\,a_F+H_s\,a_H+\varepsilon_s,\qquad |\varepsilon_s|\le\tfrac12 .$$

The ratio $F_s/H_s$ differs between stages, and this is what allows the two areas to be separated. If it were the same in all stages, the readings would fix a single combination of $a_F$ and $a_H$.

**11. "The fit."** Least squares minimises $\sum_s(A_s-F_sa_F-H_sa_H)^2$. Write $S_{FF}=\sum_s F_s^2$, $S_{FH}=\sum_s F_sH_s$, $S_{HH}=\sum_s H_s^2$, $S_{FA}=\sum_s F_sA_s$ and $S_{HA}=\sum_s H_sA_s$. Setting both derivatives to zero gives

$$S_{FF}a_F+S_{FH}a_H=S_{FA},\qquad S_{FH}a_F+S_{HH}a_H=S_{HA}.$$

With $\Delta=S_{FF}S_{HH}-S_{FH}^2$ the estimates are

$$\hat a_F=\frac{S_{HH}S_{FA}-S_{FH}S_{HA}}{\Delta},\qquad
\hat a_H=\frac{S_{FF}S_{HA}-S_{FH}S_{FA}}{\Delta}.$$

The readings yield $\hat a_F=$ 6.36 GE and $\hat a_H=$ 3.31 GE.

**12. "Do the readings fit the model at all?"** The largest deviation between a reading and the fitted stage area is 0.46 GE. It is below one half, so the fitted areas, rounded to whole GE, reproduce all six readings. The model with two cell areas is thus compatible with the report.

**13. "How a rounding error reaches the result."** The estimates are linear in the readings, $\hat a_F=\sum_s u_sA_s$ and $\hat a_H=\sum_s v_sA_s$, with

$$u_s=\frac{S_{HH}F_s-S_{FH}H_s}{\Delta},\qquad v_s=\frac{S_{FF}H_s-S_{FH}F_s}{\Delta}.$$

Multiplying by $F_s$ or $H_s$ and summing gives

$$\sum_s u_sF_s=1,\quad \sum_s u_sH_s=0,\quad \sum_s v_sF_s=0,\quad \sum_s v_sH_s=1 .$$

Inserting the model for $A_s$ then leaves

$$\hat a_F-a_F=\sum_s u_s\varepsilon_s,\qquad \hat a_H-a_H=\sum_s v_s\varepsilon_s .$$

Since $|\varepsilon_s|\le\frac12$, the errors are bounded by

$$|\hat a_F-a_F|\le\tfrac12\sum_s|u_s|,\qquad |\hat a_H-a_H|\le\tfrac12\sum_s|v_s| .$$

A bound is reached when every $\varepsilon_s$ has magnitude one half and the sign of its weight. The values are 0.021 GE for the full adder and 0.23 GE for the half adder. The half adder is the less certain of the two.

**14. "Standard errors need one more premise."** The bounds assume nothing about how the rounding errors are distributed. Suppose now that they are independent and uniform between $-\frac12$ and $\frac12$. Their mean is zero and their variance is $\int_{-1/2}^{1/2}x^2\,dx=\frac1{12}$. The sums in comment 13 give

$$\sum_s u_s^2=\frac{S_{HH}}{\Delta},\qquad \sum_s v_s^2=\frac{S_{FF}}{\Delta},\qquad \sum_s u_sv_s=-\frac{S_{FH}}{\Delta}.$$

The standard errors are therefore

$$\sigma_F=\sqrt{\frac{S_{HH}}{12\,\Delta}},\qquad \sigma_H=\sqrt{\frac{S_{FF}}{12\,\Delta}},$$

or 0.0057 GE and 0.072 GE. Their ratio $\sigma_H/\sigma_F=\sqrt{S_{FF}/S_{HH}}$ is 12.7: the parameter whose cells are fewer in the readings is fixed less sharply.

The correlation coefficient of the two errors is $-S_{FH}/\sqrt{S_{FF}S_{HH}}=$ −0.814. It is negative because an overestimate of one cell area is compensated by an underestimate of the other.

**15. "The larger multiplier."** For $N'=$ 32 the count gives $n_F'=$ 899 and $n_H'=$ 31. The predicted area of the reduction network is

$$\hat A'=n_F'\hat a_F+n_H'\hat a_H,$$

which is 5822 GE. Its error is $\sum_s(n_F'u_s+n_H'v_s)\varepsilon_s$, so that

$$|\hat A'-A'|\le\tfrac12\sum_s|n_F'u_s+n_H'v_s| .$$

This bound is 14.4 GE. Adding the separate bounds, $n_F'$ times that of $a_F$ plus $n_H'$ times that of $a_H$, would give 26.5 GE. The larger figure ignores that the same six rounding errors enter both parameters. Under the premise of comment 14 the standard error is

$$\sigma'=\sqrt{\frac{n_F'^2S_{HH}-2n_F'n_H'S_{FH}+n_H'^2S_{FF}}{12\,\Delta}},$$

or 3.6 GE.

**16. "Why the stages are read separately."** Suppose a report gave one total per multiplier, with a final adder of area $a_P$ per bit included. The total would be

$$n_Fa_F+n_Ha_H+(2N-2)a_P=(N-1)\left[(N-3)a_F+a_H+2a_P\right].$$

Totals for two different word lengths fix $a_F$ and the sum $a_H+2a_P$. Further word lengths add no new combination, because the half adders and the bits of the final adder stand in the ratio 1 to 2 for every $N\ge3$. The stage readings of a single multiplier, taken without the final adder, determine $a_H$ by itself.

**Result.** The full adder has an area of 6.36 GE with an error of at most 0.021 GE, and the half adder 3.31 GE with an error of at most 0.23 GE. The reduction network of the 32 by 32 multiplier takes 5822 GE with an error of at most 14.4 GE.